# Why threading dislocation density falls inversely with film thickness

A model film has $3.0\times10^9$ threading dislocations per cm² when it is 0.5 µm thick. Growing it from 1 to 2 µm lowers the density from $2.45\times10^9$ to $1.79\times10^9$ cm⁻², a loss of 27%. Growing it from 10 to 20 µm lowers the density from $5.7\times10^8$ to $3.1\times10^8$ cm⁻², a loss of 46%. Doubling the thickness thus removes a larger fraction in the thick film, although the dislocations there are farther apart and meet less often per micrometre grown. The fraction tends to one half, which is the mark of a density proportional to $1/h$.

Two derivations of this law follow. The first counts encounters at every thickness. The second counts them at the start alone and obtains the rest from a scaling argument.

## The model

Let $h$ be the film thickness and $\rho(h)$ the number of threading dislocations per unit area of the growing surface. At thickness $h_0$ misfit relaxation is complete and $\rho=\rho_0$. Write $x=h-h_0$ for the thickness grown since then. The assumptions are these.

- Each dislocation is a straight inclined line. As the surface rises by $dh$, the point where the line emerges moves sideways by $\mathbf u\,dh$, with $|\mathbf u|=s$ for every line.
- The azimuths of the lines are uniformly spread and independent of their Burgers vectors.
- There are $m$ Burgers families, each a pair $\pm\mathbf b$. All $2m$ signed vectors are equally populated.
- Two lines of opposite Burgers vector annihilate when their surface points come within a constant capture radius $r$. Other encounters have no effect.
- No new lines are created, and no stress drives lines sideways. Lateral motion comes from inclination and growth.
- At $h_0$ the surface points are placed independently of one another, and the film is dilute: $r$ is small beside the mean spacing within a family, so $r\sqrt{\rho_0/m}\ll1$.

Inclination is essential. If all lines were vertical, $s$ would be zero, and under these assumptions no line would approach another.

## First derivation: counting encounters

**Swept area.** Take two lines with lateral slopes $\mathbf u$ and $\mathbf u'$. Seen from the first, the second moves by $(\mathbf u'-\mathbf u)\,dh$. It is captured if it comes within $r$ on either side of the first. New captures during $dh$ therefore come from a strip of width $2r$ and length $|\mathbf u'-\mathbf u|\,dh$, whose area is

$$dA=2r\,|\mathbf u'-\mathbf u|\,dh .$$

**Mean relative slope.** If $\theta$ is the angle between the two azimuths,

$$|\mathbf u'-\mathbf u|^2=2s^2(1-\cos\theta)=4s^2\sin^2(\theta/2).$$

For independent uniform azimuths, $\theta$ is uniform between 0 and $2\pi$, where $\sin(\theta/2)\ge0$. The mean is

$$\bar u=\frac1{2\pi}\int_0^{2\pi}2s\sin\frac\theta2\,d\theta
=\frac s\pi\Big[-2\cos\frac\theta2\Big]_0^{2\pi}=\frac{4s}{\pi}.$$

**Counting lines.** Each signed Burgers vector has density $\rho/(2m)$. If positions are uncorrelated, one positive line meets on average $2r\bar u\,\rho/(2m)$ partners per unit thickness. Multiplying by the density of positive lines in the family, and then by the number of families, gives the annihilation events per unit area and thickness:

$$m\times2r\bar u\left(\frac{\rho}{2m}\right)^2=\frac{r\bar u}{2m}\rho^2 .$$

Each event removes two lines, so

$$\frac{d\rho}{dh}=-K\rho^2,\qquad K=\frac{r\bar u}{m}=\frac{4rs}{\pi m}. \tag{1}$$

The constant $K$ has the dimension of length. It does not drift as the film grows: by rotational symmetry lines of every azimuth are lost at the same rate, and so are lines of every signed Burgers vector. The equal populations assumed at the start therefore stay equal.

**Integration.** Dividing (1) by $-\rho^2$ gives

$$\frac{d}{dh}\left(\frac1\rho\right)=-\frac1{\rho^2}\frac{d\rho}{dh}=K .$$

Integrating from $h_0$ to $h$,

$$\frac1\rho=\frac1{\rho_0}+K(h-h_0),\qquad
\rho=\frac{\rho_0}{1+K\rho_0(h-h_0)}. \tag{2}$$

When $h$ is much larger than both $h_0$ and $1/(K\rho_0)$, this becomes

$$\rho\simeq\frac1{Kh}. \tag{3}$$

The starting density has dropped out. A film that begins with more dislocations loses them faster, and in this limit the two effects compensate.

## Second derivation: scaling and restart

This derivation uses no rate equation. It asks what form the surviving fraction can have.

**Scaling.** The slope $s$ enters through the lateral travel $sx$. For fixed $m$, the surviving fraction $\rho/\rho_0$ can then depend on three quantities: $r$, $sx$ and $\rho_0$. They form two independent dimensionless groups, which may be chosen as

$$r\sqrt{\rho_0}\qquad\text{and}\qquad X=rs\rho_0x .$$

The second measures the area swept by a line times the density of lines. In the dilute limit the first group tends to zero at fixed $X$. Assume that the surviving fraction then has a limit that depends on $X$ alone:

$$\rho=\rho_0F(X),\qquad F(0)=1 .$$

**Restart.** Now assume that the film at any later thickness is statistically a fresh film of lower density, with independent positions and spread azimuths. Growth may then be stopped after $x_1$ and regarded as starting again with density $\rho_1=\rho_0F(X_1)$, where $X_1=rs\rho_0x_1$. A further thickness $x_2$, with $X_2=rs\rho_0x_2$, leaves

$$\rho_2=\rho_1F(rs\rho_1x_2)=\rho_0F(X_1)\,F\big(X_2F(X_1)\big).$$

Growing $x_1+x_2$ without the pause must give the same density, $\rho_0F(X_1+X_2)$. In terms of $G=1/F$ this condition reads

$$G(X_1+X_2)=G(X_1)\,G\!\left(\frac{X_2}{G(X_1)}\right). \tag{4}$$

**Solution.** Differentiate (4) with respect to $X_2$. On the right the chain rule supplies a factor $1/G(X_1)$, which cancels the prefactor:

$$G'(X_1+X_2)=G'\!\left(\frac{X_2}{G(X_1)}\right).$$

Setting $X_2=0$ gives $G'(X_1)=G'(0)$ for every $X_1$. The slope of $G$ is constant, and since $G(0)=1$,

$$G(X)=1+gX,\qquad F(X)=\frac1{1+gX},\qquad g=G'(0).$$

No other differentiable function satisfies (4) with $G(0)=1$. A decay such as $F=(1+X)^{-1/2}$ is excluded by the restart condition, whatever the value of $r$ or $s$.

**The constant.** The number $g$ follows from the first encounters. At the start a given line finds partners of density $\rho_0/(2m)$ and sweeps a mean area $2r\bar u\,x$ in a small thickness $x$. Its probability of annihilation is

$$1-F\simeq2r\bar u\,x\,\frac{\rho_0}{2m}=\frac{4}{\pi m}\,rs\rho_0x=\frac4{\pi m}X .$$

For small $X$, $1-F\simeq gX$, so $g=4/(\pi m)$. Hence

$$\rho=\frac{\rho_0}{1+\dfrac{4rs}{\pi m}\,\rho_0(h-h_0)},$$

which is (2) with the same $K$.

## A film with numbers

The parameters are round values in the rough regime of a relaxed InAs film on GaAs(001): $\rho_0=3.0\times10^9$ cm⁻² at $h_0=0.50$ µm, and $r=100$ nm. The slope is that of ⟨112⟩ lines in {111} planes. Such a line rises by 2 while moving sideways by $(1,1)$, so $s=\sqrt2/2=0.707$. The twelve vectors of type ½⟨110⟩ form $m=6$ families. Then

$$\bar u=\frac{4(0.7071)}{\pi}=0.900,\qquad K=\frac{100\ \text{nm}\times0.900}{6}=15.0\ \text{nm}.$$

With $\rho_0=3.0\times10^{-5}$ nm⁻², the thickness over which the start is remembered is $1/(K\rho_0)=2.22$ µm. At 10 µm, equation (2) gives

$$\rho=\frac{3.0\times10^9}{1+9.5/2.22}=5.7\times10^8\ \text{cm}^{-2}.$$

| $h$ (µm) | $\rho$ from (2) (cm⁻²) | $1/(Kh)$ (cm⁻²) |
|---:|---:|---:|
| 1 | $2.45\times10^9$ | $6.66\times10^9$ |
| 2 | $1.79\times10^9$ | $3.33\times10^9$ |
| 5 | $9.9\times10^8$ | $1.33\times10^9$ |
| 10 | $5.7\times10^8$ | $6.7\times10^8$ |
| 20 | $3.1\times10^8$ | $3.3\times10^8$ |

At 1 µm the inverse law exceeds even the starting density, so it cannot be used there. How closely it is followed is measured by the local exponent. From (1) and (2),

$$-\frac{d\ln\rho}{d\ln h}=-\frac h\rho\frac{d\rho}{dh}=Kh\rho
=\frac{h}{h-h_0+1/(K\rho_0)} .$$

The expression $Kh\rho$ is also the ratio of the density to its limit $1/(Kh)$. At 10 µm it equals $10/(9.5+2.22)=0.85$. A power law fitted to data near this thickness would therefore show an exponent below one, although the loss is quadratic throughout. If instead $1/(K\rho_0)$ were smaller than $h_0$, the exponent would approach one from above.

## Unequal signs and fusion

**Unequal signs.** Annihilation removes one line of each sign, so it cannot remove an excess. Let each family have densities $n_+$ and $n_-$, with $n_+>n_-$; which sign is called positive may be chosen separately for each family. Define $\rho=m(n_++n_-)$ and $D=m(n_+-n_-)$. Both $n_+$ and $n_-$ fall at the rate $2r\bar u\,n_+n_-$, so $D$ is constant and

$$\frac{d\rho}{dh}=-4mr\bar u\,n_+n_- .$$

Since $(n_++n_-)^2-(n_+-n_-)^2=4n_+n_-$, we have $n_+n_-=(\rho^2-D^2)/(4m^2)$, and

$$\frac{d\rho}{dh}=-K(\rho^2-D^2).$$

The derivative of $\operatorname{arcoth}(\rho/D)$ with respect to $\rho$ is $-D/(\rho^2-D^2)$, so this function grows at the constant rate $KD$. Therefore

$$\rho=D\coth\!\left[KD(h-h_0)+\operatorname{arcoth}\frac{\rho_0}{D}\right].$$

For small argument $\coth z\simeq1/z$, which restores (2) when $D\ll\rho_0$. For large argument the density levels off at $D$. An excess of 5% of $\rho_0$ gives $D=1.5\times10^8$ cm⁻². At 10 µm the density is then $5.8\times10^8$ cm⁻², about 2% above the balanced case. The levelling thickness $1/(KD)$ is 44 µm. A small excess can thus pass unnoticed at 10 µm and still end the inverse law in a much thicker film.

**Fusion.** Two lines may also merge into one, $\mathbf b_1+\mathbf b_2=\mathbf b_3$. In the ½⟨110⟩ set, ½[110] has one opposite and four partners, ½[−1,0,±1] and ½[0,−1,±1], whose sum with it is again in the set. The other vectors are equivalent by cubic symmetry. Among the twelve vectors there are thus $12\times1/2=6$ opposite pairs and $12\times4/2=24$ fusing pairs. An opposite pair loses two lines and a fusing pair loses one, so the weights are $6\times2=12$ and $24\times1=24$. If fusion has the same capture radius, and the products have spread azimuths, the total loss is $(12+24)/12=3$ times that of annihilation alone. By symmetry the products are spread equally over the set, so the populations remain equal.

The law keeps its form with $K$ replaced by $3K$, and the density at 10 µm falls to about $2.2\times10^8$ cm⁻². The equal capture radius is a generous assumption. Fusing vectors have $\mathbf b_1\cdot\mathbf b_2=-b^2/2$, against $-b^2$ for opposite ones, so they attract roughly half as strongly. With half the capture radius for fusion, $K$ is replaced by $2K$ and the density is about $3.1\times10^8$ cm⁻². In either case fusion is a large correction for this film. These figures are rougher than the annihilation result. With equal radii a line has on average $\pi r^2\cdot5\rho_0/12\approx0.4$ reactive partners within $r$ at the start, against 0.08 for annihilation alone, so the film is not dilute in its first stage.

## What each derivation assumes

Both derivations use the same geometry for an encounter. They differ in where they assume independence.

The first assumes at every thickness that the density of opposite pairs is the product of the separate densities. This is a mean-field assumption. In return it gives a differential equation that can be extended: unequal signs need only a few more steps of algebra, and a capture radius that changes with growth temperature gives $1/\rho=1/\rho_0+\int K\,dh$.

The second counts pairs at the start alone. It replaces the later counting by two premises: one scaling variable suffices, and the film can be restarted. These fix the form of the law before any encounter is counted, so a change in capture geometry that respects both premises can alter $g$ but not the form. Capture that favours certain azimuths does not respect them: it changes the mix of azimuths as the film grows, and the restart fails. The argument is also less flexible. With unequal signs the ratio $D/\rho$ changes during growth, so a restarted film is not a copy of the first at lower density, and (4) no longer holds.

**A case that separates the premises.** Suppose that the lines of a family have just two fixed directions. This is what strict {111} geometry suggests. The vector ½[1,0,−1] lies in the planes (111) and (1,−1,1), whose steepest ⟨112⟩ lines run along [−1,−1,2] and [−1,1,2]. Their lateral directions are at right angles. The same holds for four of the six families; for ½[110] and ½[1,−1,0], which lie in the growth plane, the two lateral directions are opposite. The right-angled case is taken here. Lines of equal direction never approach each other, so the relative motion of lines that can meet is along a single axis.

The scaling premise survives. Stretch that axis by a factor $\lambda$ and shrink the other by $\lambda$. Independent random positions stay independent at the same density, the travel grows by $\lambda$, and the capture width shrinks by $\lambda$. When $r$ is negligible beside the travel, the outcome therefore depends on the product $rs\rho_0x$, as before.

The restart premise fails. Lines with the same direction and nearly the same lateral offset follow one another down the same lane and meet the same partners. A line can react only with lines of the other direction and the opposite sign. A lane that began with more lines of one such kind than partners for them cannot lose that surplus within the lane. If a stretch of lane holds $N$ lines, the typical surplus is of order $\sqrt N$, a fraction $1/\sqrt N$. Since $N$ grows in proportion to the travel, lanes isolated from one another would give a decay as $x^{-1/2}$. Capture reaches $r$ to either side, so neighbouring lanes trade part of their surplus and the decay can be somewhat faster. The limiting exponent is not derived here.

The difference can be seen by simulating a single family of 20,000 straight lines, half of each sign, in a periodic square. Each opposite pair is removed when its trajectories first bring it within $r$, and pairs in contact at the outset are removed beforehand. With $r$ equal to 0.15 of the initial spacing $1/\sqrt{\rho_0}$, growth was continued to $K\rho_0x=30$, with $K=r\bar u$ for each set of directions. Over the last doubling of $x$, equation (2) predicts an exponent $\ln(31/16)/\ln2=0.95$.

- With spread azimuths the exponent was 0.96, and the final density agreed with (2) to within the counting noise of a few per cent.
- With two directions at right angles the exponent was 0.59, and the final density was 2.4 times that given by (2).

Quadratic loss is therefore a result of mixing. Pairwise annihilation alone does not guarantee it.

**Finite dilution.** Spread azimuths do not remove chance imbalances completely. Within a region as wide as the lateral travel $sx$, a family starts with about $(\rho_0/m)(sx)^2$ lines and a surplus of order the square root of this number. Divided by the area, the surplus density is of order $\sqrt{\rho_0/m}/(sx)$. The main term per family is $1/(mKx)=\pi/(4rsx)$. Both fall as $1/x$, and their ratio is of order $r\sqrt{\rho_0/m}$. The power of thickness is thus unchanged, but the coefficient may keep some memory of $\rho_0$, which both derivations lose by taking the dilute limit. This estimate does not fix the numerical prefactor, which may be small.

In the example $r\sqrt{\rho_0/m}=0.22$, which is not very small. A simulation of one family with these parameters left a density 4% above (2), evaluated from the simulated starting density. Just under 4,000 lines survived, so the counting noise is 1 to 2%, and a single run of this size does not establish the effect. It does show that any correction here is much smaller than 22%.

## The real film

Dislocation densities in films several micrometres thick on strongly mismatched substrates are, very roughly, $10^7$ to $10^9$ cm⁻². The model's $5.7\times10^8$ cm⁻² at 10 µm lies in the upper part of that range. The capture radius is the least certain input. For two parallel screw lines the attraction corresponds to a stress $\mu b/(2\pi r)$. With $\mu$ between 20 and 27 GPa, a rough range for InAs, and $b=0.43$ nm, this is 14 to 18 MPa at 100 nm. Capture from that distance requires the resistance to dislocation motion at the growth temperature to be lower than this. In the thick limit, halving $r$ doubles the density.

The assumption of spread azimuths is also open to doubt in a crystal. With the example's numbers and the two locked directions above, the simulated family kept 35% of its lines at 10 µm, against 21% with spread azimuths. Most of this difference comes from a lower mean relative slope. Half of the opposite pairs run parallel and the other half separate at $\sqrt2\,s=1$, so the mean is 0.50 instead of 0.90. The simulated density is 13% above the value expected from that lower slope. By the stretching argument above, finite dilution matters here only through the ratio of $r$ to the lateral travel, which is about 0.015. The excess is therefore mostly the lane effect.

Cooling acts in the other direction. For a rough expansion difference of $1.2\times10^{-6}$ K⁻¹ and a drop of 450 K, the thermal strain is $\varepsilon=5.4\times10^{-4}$. A threading line that glides a distance $L$ leaves a length $L$ of misfit line at the interface. If half the lines serve each of two in-plane directions, the strain relieved is $b_\parallel\rho L/2$, where $b_\parallel\approx b/2$ is the useful part of the Burgers vector. Complete relief at 10 µm needs

$$L=\frac{2\varepsilon}{b_\parallel\rho}\approx0.9\ \text{µm},$$

compared with a lateral travel of 6.7 µm during growth. This is an average over all lines. The families ½[110] and ½[1,−1,0] feel no resolved shear on {111} under the biaxial stress and relieve nothing by glide, so the other four must glide about 1.3 µm. Since only two thirds of the lines then move, the loss estimated next is unchanged. Two lines change their separation by at most $2L$. Putting this in place of $\bar u\,dh$ in (1) gives a fractional loss by annihilation of at most about $2rL\rho/m=17\%$, if positions are uncorrelated. Glide that freezes early in the cooling removes less, and fusion would remove more.

Within the balanced, annihilation-only model, reaching $10^8$ cm⁻² by thickness alone would take about $1/(K\rho)=67$ µm. With fusion at the same capture radius it would take about a third of that. With a 5% sign excess and no fusion it would not be reached at all, since the floor is $1.5\times10^8$ cm⁻².
